# Why Sputtering Yield Rises and Then Falls with Incidence Angle: test program

```python
"""
Why the sputtering yield rises and then falls with incidence angle.

Result under test: energy given to the outermost layer grows about as
1/cos(theta), until repulsion by the surface turns glancing ions back near
    cos(theta_r) = sqrt(U_eff / E),
    U_eff = 2 pi N E M2/(M1+M2) * integral b^2 sin(Theta(b)) db.
theta: angle from the surface normal; E: ion energy; N: atomic density;
b: impact parameter; Theta: centre-of-mass deflection; M1, M2: ion and target
mass. At high energy U_eff tends to N * integral V d^3r, V being the
ion-atom potential.
The test bed is a binary-collision simulation of Ar on amorphous Al.
Lengths are in nm and energies in eV. Depth x is positive inside the solid.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, simpson, solve_ivp

rng = np.random.default_rng(2718)

# ---------------------------------------------------------------- inputs
Z_AR, Z_AL = 18, 13
M_AR, M_AL = 39.95, 26.98            # atomic mass units
LATTICE = 0.405                      # nm, fcc cell edge, sets the density only
U_S = 3.4                            # eV, rough surface binding energy
E_ION = 1000.0                       # eV
LAYER = 0.5                          # nm, near-surface layer for the tally

E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
BOHR = const.physical_constants["Bohr radius"][0] * 1e9  # nm
DENSITY = 4 / LATTICE**3                                 # atoms per nm^3
STEP = DENSITY ** (-1 / 3)                               # flight length
B_MAX = STEP / np.sqrt(np.pi)        # one atom per flight cylinder

# universal screening function: sum of C * exp(-D * r/a)
C = np.array([0.18175, 0.50986, 0.28022, 0.02817])
D = np.array([3.19980, 0.94229, 0.40290, 0.20162])


def screening(r):
    return sum(c * np.exp(-d * r) for c, d in zip(C, D))


def screening_length(z1, z2):
    return 0.8854 * BOHR / (z1**0.23 + z2**0.23)


# index 0: moving Al atom, index 1: moving Ar ion (target is always Al)
Z_MOVE = np.array([Z_AL, Z_AR])
M_MOVE = np.array([M_AL, M_AR])
A_SCR = np.array([screening_length(z, Z_AL) for z in Z_MOVE])
EPS_PER_EV = A_SCR * M_AL / (M_MOVE + M_AL) / (Z_MOVE * Z_AL * E2)
GAMMA = 4 * M_MOVE * M_AL / (M_MOVE + M_AL) ** 2
MASS_RATIO = M_MOVE / M_AL


def scattering_angle(eps, beta, nodes=64):
    """Centre-of-mass deflection; eps reduced energy, beta = b/a."""
    eps, beta = np.broadcast_arrays(np.asarray(eps, float),
                                    np.asarray(beta, float))
    low = np.full(eps.shape, np.log(1e-6))
    high = np.full(eps.shape, np.log(1e3))
    for _ in range(70):              # distance of closest approach
        mid = 0.5 * (low + high)
        r = np.exp(mid)
        outside = 1 - screening(r) / (eps * r) - (beta / r) ** 2 > 0
        high = np.where(outside, mid, high)
        low = np.where(outside, low, mid)
    r0 = np.exp(high)[..., None]
    t, weight = np.polynomial.legendre.leggauss(nodes)
    w, weight = 0.5 * (t + 1), 0.5 * weight
    u = 1 - w**2                     # u = r0/r, removes the end singularity
    g = (1 - screening(r0 / u) * u / (eps[..., None] * r0)
         - (beta[..., None] * u / r0) ** 2)
    g = np.maximum(g, 1e-14)
    integral = np.sum(weight * 2 * w / np.sqrt(g), axis=-1)
    return np.pi - 2 * beta / r0[..., 0] * integral


# table of sin^2(Theta/2) for the simulation
LOG_EPS = np.linspace(np.log(1e-5), np.log(1.0), 101)
BETA = np.linspace(0, 12, 121)
TABLE = np.sin(0.5 * scattering_angle(np.exp(LOG_EPS)[:, None],
                                      BETA[None, :])) ** 2
assert B_MAX / A_SCR.min() < BETA[-1]


def lookup(eps, beta):
    p = (np.log(eps) - LOG_EPS[0]) / (LOG_EPS[1] - LOG_EPS[0])
    q = beta / BETA[1]
    i = np.clip(p.astype(int), 0, len(LOG_EPS) - 2)
    j = np.clip(q.astype(int), 0, len(BETA) - 2)
    p, q = p - i, q - j
    return ((1 - p) * ((1 - q) * TABLE[i, j] + q * TABLE[i, j + 1])
            + p * ((1 - q) * TABLE[i + 1, j] + q * TABLE[i + 1, j + 1]))


def simulate(energy, angles, n_each, cascade=True, deflect_ion=True):
    """Return per-ion arrays, shape (angles, ions): sputtered atoms,
    reflected flag, reflected energy, energy given to the surface layer."""
    u = np.repeat(np.cos(np.radians(angles)), n_each)
    n = u.size
    x = -B_MAX - STEP * u * rng.random(n)
    e = np.full(n, float(energy))
    kind = np.ones(n, dtype=int)
    ident = np.arange(n)
    sputtered, reflected = np.zeros(n), np.zeros(n)
    e_back, e_layer = np.zeros(n), np.zeros(n)
    while x.size:
        x = x + STEP * u
        out = (x < -B_MAX) & (u < 0)
        if out.any():
            ion_out = out & (kind == 1)
            atom_out = out & (kind == 0)
            free = atom_out & (e * u**2 > U_S)
            reflected[ident[ion_out]] = 1
            e_back[ident[ion_out]] = e[ion_out]
            sputtered += np.bincount(ident[free], minlength=n)
            u = np.where(atom_out & ~free, -u, u)    # held by the surface
            stay = ~(ion_out | free)
            x, u, e = x[stay], u[stay], e[stay]
            kind, ident = kind[stay], ident[stay]
            if x.size == 0:
                break
        b = B_MAX * np.sqrt(rng.random(x.size))
        side = (np.sqrt(np.maximum(1 - u**2, 0))
                * np.cos(2 * np.pi * rng.random(x.size)))
        x_atom = x + b * side
        s2 = lookup(EPS_PER_EV[kind] * e, b / A_SCR[kind])
        s2 = np.where(x_atom > 0, s2, 0.0)           # no atoms in vacuum
        transfer = GAMMA[kind] * e * s2
        near = (kind == 1) & (x_atom > 0) & (x_atom < LAYER)
        e_layer += np.bincount(ident[near], weights=transfer[near],
                               minlength=n)
        ratio = MASS_RATIO[kind]
        cos_cm = 1 - 2 * s2
        sin_cm = 2 * np.sqrt(np.maximum(s2 * (1 - s2), 0))
        norm = np.sqrt(np.maximum(1 + 2 * ratio * cos_cm + ratio**2, 1e-12))
        u_new = np.clip(((cos_cm + ratio) * u - sin_cm * side) / norm, -1, 1)
        if not deflect_ion:
            u_new = np.where(kind == 1, u, u_new)
        e_new = e - transfer
        alive = e_new > U_S
        if cascade:
            born = transfer > U_S
            u_rec = np.clip(np.sqrt(s2[born]) * u[born]
                            + np.sqrt(np.maximum(1 - s2[born], 0))
                            * side[born], -1, 1)
            x = np.concatenate([x[alive], x_atom[born]])
            u = np.concatenate([u_new[alive], u_rec])
            e = np.concatenate([e_new[alive], transfer[born]])
            kind = np.concatenate([kind[alive],
                                   np.zeros(born.sum(), dtype=int)])
            ident = np.concatenate([ident[alive], ident[born]])
        else:
            x, u, e = x[alive], u_new[alive], e_new[alive]
            kind, ident = kind[alive], ident[alive]
    shape = (len(angles), n_each)
    return [v.reshape(shape) for v in (sputtered, reflected, e_back, e_layer)]


# ------------------------- scattering integral against Newton's equation
eps_ion = EPS_PER_EV[1] * E_ION
beta_test = 5.0


def newton(_, y):
    r = np.hypot(y[0], y[1])
    slope = -np.sum(C * D * np.exp(-D * r))
    dv_dr = (slope * r - screening(r)) / (eps_ion * r**2)
    return [y[2], y[3], -0.5 * dv_dr * y[0] / r, -0.5 * dv_dr * y[1] / r]


path = solve_ivp(newton, (0, 200), [-90, beta_test, 1, 0],
                 rtol=1e-9, atol=1e-10)
angle_newton = np.arctan2(path.y[3, -1], path.y[2, -1])
angle_integral = float(scattering_angle(eps_ion, beta_test))
assert abs(angle_newton - angle_integral) < 1e-4

# ------------------------- smeared surface potential by direct quadrature
height = 0.02 / A_SCR[1]
direct, _ = dblquad(
    lambda rho, z: 2 * np.pi * rho * screening(np.hypot(rho, z))
    / np.hypot(rho, z), height, 100, 0, 100, epsabs=1e-6, epsrel=1e-6)
closed = 2 * np.pi * np.sum(C / D**2 * np.exp(-D * height))
assert abs(direct / closed - 1) < 1e-4
potential_unit = DENSITY * Z_AR * Z_AL * E2 * A_SCR[1] ** 2
u_height = potential_unit * closed
u_surface = potential_unit * 2 * np.pi * np.sum(C / D**2)
u_deep = 2 * u_surface


# ------------------------- barrier from the sum over binary collisions
def collision_barrier(eps, beta_top, points=1201, nodes=64):
    beta = np.linspace(0, beta_top, points)
    theta = scattering_angle(eps, beta, nodes)
    return (2 * np.pi * potential_unit * eps
            * simpson(beta**2 * np.sin(theta), x=beta))


u_fast = collision_barrier(100.0, 80.0, 3001, 128)
assert abs(u_fast / u_deep - 1) < 0.01
u_all = collision_barrier(eps_ion, 80.0)
u_cut = collision_barrier(eps_ion, B_MAX / A_SCR[1])
assert u_cut < u_all < u_deep

# ------------------------- reflection angle at several ion energies
energies = np.array([500.0, 1000.0, 2000.0, 4000.0])
scan = np.arange(60, 89, 4)
theta_half, theta_pred, barriers = [], [], []
for energy in energies:
    fraction = simulate(energy, scan, 1200, cascade=False)[1].mean(axis=1)
    k = int(np.argmax(fraction > 0.5))
    assert k > 0 and fraction[k] > 0.5
    theta_half.append(scan[k - 1] + (scan[k] - scan[k - 1])
                      * (0.5 - fraction[k - 1])
                      / (fraction[k] - fraction[k - 1]))
    barrier = collision_barrier(EPS_PER_EV[1] * energy, B_MAX / A_SCR[1])
    barriers.append(barrier)
    theta_pred.append(np.degrees(np.arccos(np.sqrt(barrier / energy))))
theta_half, theta_pred = np.array(theta_half), np.array(theta_pred)
# a mean-force estimate: few collisions, hence large fluctuations
assert np.all(np.abs(theta_half - theta_pred) < 10)
assert theta_half[-1] > theta_half[0]
cos_ratio = np.cos(np.radians(theta_half)) / np.cos(np.radians(theta_pred))
assert cos_ratio.max() / cos_ratio.min() < 1.5
exponent = -np.polyfit(np.log(energies),
                       np.log(np.cos(np.radians(theta_half))), 1)[0]

# ------------------------- full cascades: yield against angle
angles = np.array([0, 30, 45, 60, 70, 75, 80, 84, 88])
N_IONS = 1000
rows = [simulate(E_ION, [angle], N_IONS) for angle in angles]
yields = np.array([r[0].mean() for r in rows])
errors = np.array([r[0].std() / np.sqrt(N_IONS) for r in rows])
refl = np.array([r[1].mean() for r in rows])
back = np.array([r[2].mean() / E_ION for r in rows])
layer = np.array([r[3].mean() for r in rows])
competition = (1 - refl) / np.cos(np.radians(angles))
peak = int(np.argmax(yields))
assert 0 < peak < len(angles) - 1
assert yields[peak] - yields[0] > 5 * np.hypot(errors[peak], errors[0])
assert yields[-1] < 0.5 * yields[peak]
assert 0 < np.argmax(layer) < len(angles) - 1
assert layer[-1] < 0.5 * layer.max()
rise_45 = layer[2] / layer[0]
# slowing down and deflection inside the layer spoil the exact 1/cos law
assert abs(rise_45 * np.cos(np.radians(45)) - 1) < 0.15
correlation = np.corrcoef(yields, layer)[0, 1]
assert correlation > 0.7
peak_competition = angles[int(np.argmax(competition))]
assert abs(peak_competition - angles[peak]) <= 10    # grid spacing up to 10

# ------------------------- same ion, deflection switched off
straight_angles = np.array([60, 75, 84])
straight = [simulate(E_ION, [angle], N_IONS, deflect_ion=False)
            for angle in straight_angles]
y_straight = np.array([r[0].mean() for r in straight])
w_straight = np.array([r[3].mean() for r in straight])
assert np.all(np.diff(w_straight) > 0)
assert y_straight[-1] > y_straight[0]
assert y_straight[-1] > 2 * yields[list(angles).index(84)]

# ------------------------- size of neglected effects
beta = np.linspace(0, 80, 1201)
s2_all = np.sin(0.5 * scattering_angle(eps_ion, beta)) ** 2
nuclear = (DENSITY * GAMMA[1] * E_ION * 2 * np.pi * A_SCR[1] ** 2
           * simpson(beta * s2_all, x=beta))
speed = np.sqrt(2 * E_ION * const.e / (M_AR * const.atomic_mass))
electronic = (DENSITY * 8 * np.pi * E2 * BOHR * Z_AR ** (7 / 6) * Z_AL
              / (Z_AR ** (2 / 3) + Z_AL ** (2 / 3)) ** 1.5
              * speed / (const.alpha * const.c))
assert electronic < 0.25 * nuclear
image = E2 / (4 * 0.2)
normal_energy = E_ION * np.cos(np.radians(angles[peak])) ** 2

# ---------------------------------------------------------------- output
print(f"Ar ion energy: {E_ION:.0f} eV; surface binding: {U_S:.1f} eV")
print(f"masses Ar, Al: {M_AR:.2f}, {M_AL:.2f} u")
print(f"Al cell edge: {LATTICE:.3f} nm; density: {DENSITY:.1f} nm^-3")
print(f"flight length: {STEP:.3f} nm; largest b: {B_MAX:.3f} nm")
print(f"Ar-Al screening length: {A_SCR[1]:.5f} nm")
print(f"reduced energy of the ion: {eps_ion:.5f}")
print(f"deflection at b = {beta_test:.0f} a, integral: "
      f"{np.degrees(angle_integral):.3f} deg")
print(f"same deflection, Newton: {np.degrees(angle_newton):.3f} deg")
print(f"smeared potential 0.02 nm above surface: {u_height:.1f} eV")
print(f"smeared potential at surface: {u_surface:.1f} eV")
print(f"smeared potential deep inside: {u_deep:.1f} eV")
print(f"collision sum, high-energy limit: {u_fast:.1f} eV")
print(f"U_eff at ion energy, all b: {u_all:.1f} eV")
print(f"U_eff at ion energy, b up to largest b: {u_cut:.1f} eV")
print("E (eV) | U_eff (eV) | theta_r (deg) | half reflected at (deg)")
for row in zip(energies, barriers, theta_pred, theta_half):
    print("{:.0f} | {:.1f} | {:.1f} | {:.1f}".format(*row))
print(f"fitted p in cos(theta_half) ~ E^-p: {exponent:.2f}")
print(f"ions per angle: {N_IONS}; layer thickness: {LAYER:.1f} nm")
print("angle (deg) | yield (atoms/ion) +- std. error | layer energy (eV)"
      " | R | reflected energy fraction | (1-R)/cos")
for i, angle in enumerate(angles):
    print(f"{angle} | {yields[i]:.2f} +- {errors[i]:.2f} | {layer[i]:.0f}"
          f" | {refl[i]:.3f} | {back[i]:.3f} | {competition[i]:.2f}")
print(f"largest yield on the grid at: {angles[peak]} deg")
print(f"largest yield / normal yield: {yields[peak] / yields[0]:.2f}")
print(f"largest (1-R)/cos on the grid at: {peak_competition} deg")
print(f"layer energy ratio 45 deg / 0 deg: {rise_45:.2f}")
print(f"1/cos(45 deg): {1 / np.cos(np.radians(45)):.2f}")
print(f"correlation of yield and layer energy: {correlation:.2f}")
print("undeflected ion: angle (deg) | yield (atoms/ion) | layer energy (eV)")
for row in zip(straight_angles, y_straight, w_straight):
    print("{} | {:.2f} | {:.0f}".format(*row))
print(f"nuclear stopping: {nuclear:.0f} eV/nm")
print(f"neglected electronic stopping: {electronic:.0f} eV/nm")
print(f"electronic / nuclear: {electronic / nuclear:.3f}")
print(f"neglected image energy at 0.2 nm: {image:.1f} eV")
print(f"normal energy at largest yield: {normal_energy:.0f} eV")
print("checks complete")
```

Printed output:

```
Ar ion energy: 1000 eV; surface binding: 3.4 eV
masses Ar, Al: 39.95, 26.98 u
Al cell edge: 0.405 nm; density: 60.2 nm^-3
flight length: 0.255 nm; largest b: 0.144 nm
Ar-Al screening length: 0.01250 nm
reduced energy of the ion: 0.01496
deflection at b = 5 a, integral: 43.515 deg
same deflection, Newton: 43.515 deg
smeared potential 0.02 nm above surface: 30.6 eV
smeared potential at surface: 60.0 eV
smeared potential deep inside: 120.0 eV
collision sum, high-energy limit: 119.9 eV
U_eff at ion energy, all b: 57.7 eV
U_eff at ion energy, b up to largest b: 40.5 eV
E (eV) | U_eff (eV) | theta_r (deg) | half reflected at (deg)
500 | 29.7 | 75.9 | 72.2
1000 | 40.5 | 78.4 | 75.2
2000 | 52.0 | 80.7 | 77.0
4000 | 63.5 | 82.8 | 78.8
fitted p in cos(theta_half) ~ E^-p: 0.21
ions per angle: 1000; layer thickness: 0.5 nm
angle (deg) | yield (atoms/ion) +- std. error | layer energy (eV) | R | reflected energy fraction | (1-R)/cos
0 | 1.67 +- 0.05 | 172 | 0.003 | 0.000 | 1.00
30 | 2.60 +- 0.07 | 219 | 0.014 | 0.001 | 1.14
45 | 3.92 +- 0.08 | 278 | 0.060 | 0.005 | 1.33
60 | 5.35 +- 0.08 | 415 | 0.177 | 0.035 | 1.65
70 | 5.74 +- 0.10 | 529 | 0.358 | 0.120 | 1.88
75 | 4.94 +- 0.11 | 535 | 0.508 | 0.240 | 1.90
80 | 3.62 +- 0.11 | 434 | 0.705 | 0.453 | 1.70
84 | 1.70 +- 0.08 | 256 | 0.910 | 0.719 | 0.86
88 | 0.13 +- 0.02 | 35 | 0.997 | 0.964 | 0.09
largest yield on the grid at: 70 deg
largest yield / normal yield: 3.45
largest (1-R)/cos on the grid at: 75 deg
layer energy ratio 45 deg / 0 deg: 1.61
1/cos(45 deg): 1.41
correlation of yield and layer energy: 0.92
undeflected ion: angle (deg) | yield (atoms/ion) | layer energy (eV)
60 | 4.58 | 339
75 | 7.29 | 587
84 | 8.87 | 941
nuclear stopping: 362 eV/nm
neglected electronic stopping: 32 eV/nm
electronic / nuclear: 0.088
neglected image energy at 0.2 nm: 1.8 eV
normal energy at largest yield: 117 eV
checks complete
```
